# Legendre Relaxation Rates for Elastic Scattering by Screened Coulomb Impurities

Electrons in a uniform medium collide with fixed impurities. A collision turns the wave vector $\mathbf k$ but leaves its length unchanged. An uneven distribution of directions therefore relaxes towards an even one, and different angular patterns may relax at different rates. The problem is to find the patterns that decay without changing shape, to find their rates, and to evaluate the first three for a screened Coulomb potential.

Hartree atomic units are used, with electron mass 1, so that the energy is $k^2/2$ and the speed is $k$. The band is parabolic, there is no applied field, and the occupation $f(\mathbf k,t)$ does not depend on position. Scattering conserves spin and does not depend on it, so one spin direction can be treated alone. The scattering law is isotropic in this sense: at given energy, the rate depends only on the angle $\theta$ between the initial and final wave vectors. It need not be the same for all $\theta$.

## (a) The collision integral on one energy shell

**Let $W(\mathbf k,\mathbf k')$ be the transition rate from $\mathbf k$ to $\mathbf k'$ per unit $d^3k'/(2\pi)^3$. Include the Pauli principle and reduce the collision integral to an integral over directions.**

Electrons enter $\mathbf k$ from occupied states $\mathbf k'$ if $\mathbf k$ is empty, and leave it for empty states $\mathbf k'$. With $f'=f(\mathbf k',t)$,

$$
\frac{\partial f}{\partial t}=\int\frac{d^3k'}{(2\pi)^3}\left[W(\mathbf k',\mathbf k)f'(1-f)-W(\mathbf k,\mathbf k')f(1-f')\right].
$$

For an elastic, isotropic law we can write

$$
W(\mathbf k,\mathbf k')=S(k,x)\,\delta\!\left(\frac{k^2}{2}-\frac{k'^2}{2}\right),\qquad x=\cos\theta=\hat{\mathbf k}\cdot\hat{\mathbf k}'.
$$

Exchanging $\mathbf k$ and $\mathbf k'$ changes neither $x$ nor, on the shell $k'=k$, the function $S$. Hence $W$ is symmetric and multiplies

$$
f'(1-f)-f(1-f')=f'-f'f-f+ff'=f'-f.
$$

The Pauli factors have cancelled without any assumption that $f$ is small or close to equilibrium.

Now write $d^3k'=k'^2dk'\,d\Omega'$. The derivative of $k'^2/2$ is $k'$, so

$$
\int_0^\infty k'^2\,\delta\!\left(\frac{k^2}{2}-\frac{k'^2}{2}\right)dk'=\frac{k^2}{k}=k.
$$

The equation becomes

$$
\frac{\partial f(\hat{\mathbf k})}{\partial t}=\int d\Omega'\,w(x)\left[f(\hat{\mathbf k}')-f(\hat{\mathbf k})\right],\qquad w(x)=\frac{k\,S(k,x)}{8\pi^3}. \tag{1}
$$

Here $w$ is the scattering rate per unit solid angle. The value of $k$ is a fixed label, because each energy shell evolves independently.

## (b) The patterns that keep their shape

**Choose any fixed unit vector $\hat{\mathbf n}$. Show that $P_l(\hat{\mathbf k}\cdot\hat{\mathbf n})$ is an eigenfunction of the collision operator in (1), and find its decay rate.**

The loss term already multiplies any function by a constant. The gain term requires the integral of $w(x)P_l(\hat{\mathbf k}'\cdot\hat{\mathbf n})$ over $\hat{\mathbf k}'$. Take $\hat{\mathbf k}$ as the polar axis for this integral, with azimuth $\varphi$. Since $w$ does not depend on $\varphi$, we need the average

$$
A(x)=\frac1{2\pi}\int_0^{2\pi}P_l(\hat{\mathbf k}'\cdot\hat{\mathbf n})\,d\varphi .
$$

As a function of $\hat{\mathbf k}'$, $P_l(\hat{\mathbf k}'\cdot\hat{\mathbf n})$ is an eigenfunction of the angular Laplacian with eigenvalue $-l(l+1)$. This is Legendre's equation written with $\hat{\mathbf n}$ as polar axis, and the Laplacian is the same operator for every choice of axis. It commutes with rotations, hence also with an average over rotations about $\hat{\mathbf k}$. So $A$ has the same eigenvalue. As it depends on $x$ alone, it satisfies

$$
\frac{d}{dx}\left[(1-x^2)\frac{dA}{dx}\right]+l(l+1)A=0.
$$

The average of a smooth function is finite at $x=1$, whereas the second solution of Legendre's equation diverges there logarithmically. Therefore $A(x)=c\,P_l(x)$. At $x=1$ the vector $\hat{\mathbf k}'$ coincides with $\hat{\mathbf k}$ for every $\varphi$, and $P_l(1)=1$, so $c=P_l(\hat{\mathbf k}\cdot\hat{\mathbf n})$. Thus

$$
\frac1{2\pi}\int_0^{2\pi}P_l(\hat{\mathbf k}'\cdot\hat{\mathbf n})\,d\varphi=P_l(x)\,P_l(\hat{\mathbf k}\cdot\hat{\mathbf n}). \tag{2}
$$

Insert this into the right side of (1), using $d\Omega'=dx\,d\varphi$:

$$
\int d\Omega'\,w(x)\left[P_l(\hat{\mathbf k}'\cdot\hat{\mathbf n})-P_l(\hat{\mathbf k}\cdot\hat{\mathbf n})\right]
=-\gamma_l\,P_l(\hat{\mathbf k}\cdot\hat{\mathbf n}),
$$

$$
\boxed{\gamma_l=2\pi\int_{-1}^{1}w(x)\left[1-P_l(x)\right]dx.} \tag{3}
$$

This is an integral over solid angle. If "angular average" means an average normalized by $4\pi$, the rate is $4\pi$ times the average of $w(1-P_l)$.

For a distribution symmetric about $\hat{\mathbf n}$, the expansion $f=\sum_l f_l(t)P_l(\hat{\mathbf k}\cdot\hat{\mathbf n})$ separates (1) into

$$
\frac{df_l}{dt}=-\gamma_l f_l,\qquad f_l(t)=f_l(0)e^{-\gamma_l t}.
$$

Axial symmetry is not essential. The argument for (2) used only the Laplacian eigenvalue and smoothness, so it holds with $P_l(\hat{\mathbf k}\cdot\hat{\mathbf n})$ replaced by any spherical harmonic of order $l$. All $2l+1$ harmonics of that order decay at the same rate $\gamma_l$.

## (c) What the rates mean

**Find $\gamma_0$, bound the other rates by the total scattering rate $\Gamma$, and decide whether $\gamma_l$ must increase with $l$.**

The total rate is $\Gamma=2\pi\int_{-1}^1w\,dx$. Since $P_0=1$, equation (3) gives $\gamma_0=0$: collisions conserve the number of electrons on each shell.

For the bound, let $M$ be the largest value of $|P_l|$ on $[-1,1]$, and choose $\hat{\mathbf k}\cdot\hat{\mathbf n}$ where it is reached. The left side of (2) is an average of values no larger than $M$ in magnitude. Hence $|P_l(x)|M\le M$, or $|P_l(x)|\le1$. The factor $1-P_l$ lies between 0 and 2, and

$$
0\le\gamma_l\le2\Gamma .
$$

The current is a sum of $\mathbf k f$ over states. The components of $\hat{\mathbf k}$ are harmonics of order 1, so on each shell the current decays at $\gamma_1$, with $1-P_1=1-\cos\theta$. The anisotropic part of the momentum flux contains $\hat k_i\hat k_j-\delta_{ij}/3$, which is of order 2, and decays at $\gamma_2$.

The rates need not increase with $l$. Consider $w\propto(1-x)^4$, which favours backward scattering, and put $y=1-x$. The averages weighted by $w$ are

$$
\langle y\rangle=\frac{2^6/6}{2^5/5}=\frac53,\qquad
\langle y^2\rangle=\frac{2^7/7}{2^5/5}=\frac{20}{7}.
$$

Since $1-P_2=\tfrac32(1-x^2)=\tfrac32(2y-y^2)$,

$$
\frac{\gamma_1}{\Gamma}=\frac53\approx1.67,\qquad
\frac{\gamma_2}{\Gamma}=\frac32\left(\frac{10}{3}-\frac{20}{7}\right)=\frac57\approx0.71 .
$$

Reversal of $\mathbf k$ changes the sign of a pattern of odd $l$ but leaves one of even $l$ unaltered. This is why backward collisions destroy a current efficiently and a second-order pattern poorly.

## (d) The scattering law of a screened charge

**Impurities of density $n$ sit at random, uncorrelated positions. Each gives an electron the potential energy $\pm Ze^{-\kappa r}/r$, with $Z>0$. Find $w(x)$ in the first Born approximation.**

For momentum transfer $\mathbf q=\mathbf k'-\mathbf k$, the angular part of the Fourier integral gives $4\pi\sin(qr)/(qr)$. Hence

$$
V(q)=\pm4\pi Z\int_0^\infty r^2\,\frac{e^{-\kappa r}}{r}\,\frac{\sin qr}{qr}\,dr
=\pm\frac{4\pi Z}{q}\int_0^\infty e^{-\kappa r}\sin qr\,dr
=\pm\frac{4\pi Z}{q^2+\kappa^2},
$$

because the last integral is $q/(q^2+\kappa^2)$.

With plane waves normalized in a volume $\mathcal V$, the matrix element for impurities at $\mathbf R_j$ is $V(q)\mathcal V^{-1}\sum_je^{-i\mathbf q\cdot\mathbf R_j}$. In its squared magnitude the cross terms average to zero for $q\ne0$, leaving $n|V|^2/\mathcal V$. The sum over final states is $\mathcal V\int d^3k'/(2\pi)^3$, which cancels the remaining volume. The golden rule then gives $S=2\pi n|V(q)|^2$, and (1) yields

$$
w(x)=\frac{nk}{4\pi^2}|V(q)|^2=\frac{4nkZ^2}{(q^2+\kappa^2)^2}.
$$

On the shell, $q^2=2k^2(1-x)$. Define

$$
a=1+\frac{\kappa^2}{2k^2},\qquad C=\frac{nZ^2}{k^3}.
$$

Then $q^2+\kappa^2=2k^2(a-x)$, and

$$
w(x)=\frac{4nkZ^2}{4k^4(a-x)^2}=\frac{C}{(a-x)^2}. \tag{4}
$$

The sign of the potential has dropped out, which is a property of this approximation. Equation (4) requires weak scattering by each impurity. Collisions are also treated as independent. This is justified when the impurities are dilute, so that their potentials rarely overlap, and the scattering rate is small compared with the electron's energy.

## (e) The first three rates

**Evaluate (3) with (4) for $l=1,2,3$.**

Write $\gamma_l=2\pi C I_l$ with

$$
I_l=\int_{-1}^{1}\frac{1-P_l(x)}{(a-x)^2}\,dx .
$$

Put $u=a-x$, which runs between $a-1$ and $a+1$. Four integrals over this range suffice:

$$
\int\frac{du}{u^2}=\frac{2}{a^2-1},\quad
\int\frac{du}{u}=L\equiv\ln\frac{a+1}{a-1},\quad
\int du=2,\quad
\int u\,du=2a .
$$

The first gives the total rate, $\Gamma=4\pi C/(a^2-1)$.

For $l=1$, $1-x=u-(a-1)$, so

$$
I_1=L-(a-1)\frac{2}{a^2-1}=L-\frac{2}{a+1}. \tag{5}
$$

For $l=2$, $1-P_2=\tfrac32(1-x^2)$ and $1-x^2=(1-a^2)+2au-u^2$. Dividing by $u^2$ and integrating,

$$
I_2=\frac32\left(-2+2aL-2\right)=3aL-6. \tag{6}
$$

For $l=3$, $P_3=(5x^3-3x)/2$, so $1-P_3=(2+3x-5x^3)/2$. Substituting $x=a-u$ and $x^3=a^3-3a^2u+3au^2-u^3$ gives

$$
2+3x-5x^3=(2+3a-5a^3)+(15a^2-3)u-15au^2+5u^3 .
$$

Therefore

$$
2I_3=\frac{2(2+3a-5a^3)}{a^2-1}+(15a^2-3)L-30a+10a .
$$

The first numerator contains a factor $a-1$, since $2+3a-5a^3=-(a-1)(5a^2+5a+2)$. The first term is thus

$$
-\frac{2(5a^2+5a+2)}{a+1}=-10a-\frac{4}{a+1}.
$$

Collecting terms and dividing by 2,

$$
I_3=\frac{15a^2-3}{2}L-15a-\frac{2}{a+1}. \tag{7}
$$

It is useful to introduce $\beta=4k^2/\kappa^2$. Then $a=1+2/\beta$, $L=\ln(1+\beta)$ and $2/(a+1)=\beta/(1+\beta)$, so the current relaxation rate takes the Brooks–Herring form

$$
\gamma_1=\frac{2\pi nZ^2}{k^3}\left[\ln(1+\beta)-\frac{\beta}{1+\beta}\right].
$$

## (f) Strong and weak screening

**Find how the three rates compare when $\beta\to0$ and when $\beta\to\infty$.**

For $\beta\to0$, $a$ is large and

$$
w(x)=\frac{C}{a^2}\left(1+\frac{2x}{a}+\cdots\right).
$$

Scattering is nearly uniform in angle. Since $P_l$ with $l\ge1$ integrates to zero against a constant, all three rates approach $\Gamma$. One collision then erases the memory of direction. The first correction affects $l=1$: the mean cosine is $2/(3a)\approx\beta/3$, so $\gamma_1/\Gamma\approx1-\beta/3$. At $\beta=0.01$ the computed ratio is 0.9967. In this regime (5)–(7) subtract nearly equal numbers, and direct quadrature of (3) is safer numerically.

For $\beta\to\infty$, $a\to1$ and $L\to\ln\beta$. Equations (5)–(7) become

$$
I_1\to\ln\beta-1,\qquad I_2\to3(\ln\beta-2),\qquad I_3\to6\left(\ln\beta-\frac83\right).
$$

The ratios tend to $1:3:6$, that is, to $l(l+1)/2$. The same factor follows from small deflections: Legendre's equation at $x=1$ gives $-2P_l'(1)+l(l+1)=0$, so near the forward direction

$$
1-P_l(x)\approx\frac{l(l+1)}2(1-x).
$$

Many small deflections make the direction diffuse over the sphere, and finer patterns are erased faster. This picture applies to fixed $l$ as $\beta\to\infty$. At finite $\beta$ a pattern finer than the typical deflection angle is erased by a single collision, and $\gamma_l$ levels off at $\Gamma$: for $\beta=16$, $\gamma_8/\Gamma=0.96$ and $\gamma_{20}/\Gamma=0.9998$. The approach to this law is slow, because

$$
\frac{\gamma_2}{\gamma_1}\to3\left[1-\frac{1}{\ln\beta-1}\right],\qquad
\frac{\gamma_3}{\gamma_1}\to6\left[1-\frac{5/3}{\ln\beta-1}\right].
$$

Even at $\beta=10^6$ the computed ratios are 2.77 and 5.22. The small-angle form is exact for $l=1$. Used at all angles, it would give $I_l=\tfrac12 l(l+1)I_1$, with the constant $-1$ beside $\ln\beta$ for every $l$ and ratios of exactly 3 and 6. With $y=1-x$, however, $1-P_2=3y-\tfrac32y^2$ and $1-P_3=6y-\tfrac{15}{2}y^2+\tfrac52y^3$. At $a=1$ the terms beyond the first, divided by $y^2$ and integrated from $y=0$ to 2, contribute $-3$ and $-10$. These contributions are spread over all angles rather than concentrated near the forward direction, and they turn $3(\ln\beta-1)$ into $3(\ln\beta-2)$ and $6(\ln\beta-1)$ into $6(\ln\beta-\tfrac83)$.

In the same limit $\Gamma\approx\pi C\beta$, whereas the three $\gamma_l$ grow only as $\ln\beta$ at fixed $C$. Most collisions then barely turn the electron. The limit $\kappa\to0$ at fixed $n$ and $k$ is formal, however: the free path $k/\Gamma$ then shrinks as $\kappa^2$ while the range $1/\kappa$ of each potential grows, so successive collisions do not remain separate.

## (g) A numerical example

**Take $k=1\,a_0^{-1}$, $\kappa=0.5\,a_0^{-1}$, $Z=0.1$ and $n=10^{-4}\,a_0^{-3}$. Find the rates and judge the Born approximation.**

These are round model parameters. They give

$$
a=1+\frac{0.25}{2}=1.125,\qquad \beta=\frac{4}{0.25}=16,\qquad L=\ln17=2.8332,
$$

and $C=10^{-4}\times0.1^2=10^{-6}$ in atomic units of rate. The integrals are

$$
I_1=2.8332-\frac{2}{2.125}=1.892,
$$

$$
I_2=3(1.125)(2.8332)-6=3.562,
$$

$$
I_3=\frac{15(1.125)^2-3}{2}(2.8332)-15(1.125)-\frac{2}{2.125}=4.827 .
$$

Multiplication by $2\pi C$ gives, in atomic units of rate,

$$
\gamma_1=1.19\times10^{-5},\qquad
\gamma_2=2.24\times10^{-5},\qquad
\gamma_3=3.03\times10^{-5}.
$$

In SI units these are about $4.9\times10^{11}$, $9.3\times10^{11}$ and $1.3\times10^{12}\ \mathrm{s^{-1}}$. The total rate is $\Gamma=4.73\times10^{-5}$ atomic units, so $\gamma_1/\Gamma=0.25$: an electron scatters about four times in the relaxation time of the current. The forward preference responsible for this is strong, with $w$ falling from $6.4\times10^{-5}$ at $0^\circ$ to $2.2\times10^{-7}$ at $180^\circ$, in atomic units of rate per steradian.

The ratios $\gamma_2/\gamma_1=1.88$ and $\gamma_3/\gamma_1=2.55$ lie well below 3 and 6. After a time $1/\gamma_1$, the fractions left of the first three components are

$$
e^{-1}=0.37,\qquad e^{-1.88}=0.15,\qquad e^{-2.55}=0.08 .
$$

The independent-collision conditions are well met: $n/\kappa^3=8\times10^{-4}$ is small, and $\Gamma$ is far below the energy of 0.5 hartree. The Born approximation can be judged by replacing (4) with the scattering law computed from phase shifts of the radial Schrödinger equation. Relative to the Born values, $\gamma_1$, $\gamma_2$ and $\gamma_3$ rise by 5.9%, 5.1% and 4.7% for the attractive potential, and fall by 6.2%, 5.7% and 5.3% for the repulsive one.

That the two signs give nearly opposite errors has a simple origin. The Born amplitude is linear in the potential and its first correction is quadratic, so their interference in $w$ is cubic and changes sign with the potential. In a numerical check at $Z=0.01$, averaging the rates over both signs removes this term and reproduces the Born values to within a few parts in $10^5$. At fixed $\beta$ the relative error depends only on $Z/k$, and it is small and nearly symmetric here because $Z/k=0.1$. This should not be carried over to ionized impurities in semiconductors. In effective atomic units (scaled by the effective mass and the dielectric constant) a singly charged impurity has $Z=1$, and a thermal electron at 300 K has $Z/k$ of about 0.4 in GaAs ($m^*=0.067$, $\epsilon=12.9$) and 0.8 in Si (taking a single mass $m^*=0.26$, $\epsilon=11.7$). At $\beta=16$ the phase-shift value of $\gamma_1$ is 1.18 times the Born value for attraction and 0.755 times for repulsion when $Z/k=0.4$, and 1.15 and 0.56 times when $Z/k=0.8$.

The Born error changes the values of $\gamma_l$, but not the eigenfunctions. Equation (3) holds for any elastic $w(x)$, including the one from phase shifts. It fails when the rate depends on the direction of $\mathbf k$ itself and not only on the angle of deflection, as can happen in an anisotropic crystal; patterns of different $l$ may then mix.

## Numbers as computed

```
wave number k = 1.000 a0^-1
energy k^2/2 = 0.500 hartree
screening constant kappa = 0.500 a0^-1
potential strength Z = 0.100 (dimensionless)
impurity density n = 1.000e-04 a0^-3
a = 1.125000, beta = 16.0000 (dimensionless)
L = ln((a+1)/(a-1)) = 2.833213
C = 1.0000e-06 atomic units of rate
w at 0 degrees = 6.40000e-05 a.u. of rate per sr
w at 30 degrees = 1.49103e-05 a.u. of rate per sr
w at 90 degrees = 7.90123e-07 a.u. of rate per sr
w at 180 degrees = 2.21453e-07 a.u. of rate per sr
total rate Gamma = 4.73087e-05 a.u. of rate
total rate Gamma = 1.9558e+12 s^-1
l=1: I_l = 1.892037 (dimensionless)
l=1: gamma_l = 1.18880e-05 a.u. of rate
l=1: gamma_l = 4.9147e+11 s^-1
l=1: 1/gamma_l = 8.41183e+04 a.u. of time
l=1: gamma_l/Gamma = 0.25129, gamma_l/gamma_1 = 1.00000
l=1: fraction left after 1/gamma_1 = 0.36788
l=1: phase-shift rate/Born rate: attractive 1.0589, repulsive 0.9377
l=2: I_l = 3.562095 (dimensionless)
l=2: gamma_l = 2.23813e-05 a.u. of rate
l=2: gamma_l = 9.2527e+11 s^-1
l=2: 1/gamma_l = 4.46802e+04 a.u. of time
l=2: gamma_l/Gamma = 0.47309, gamma_l/gamma_1 = 1.88268
l=2: fraction left after 1/gamma_1 = 0.15218
l=2: phase-shift rate/Born rate: attractive 1.0513, repulsive 0.9428
l=3: I_l = 4.827396 (dimensionless)
l=3: gamma_l = 3.03314e-05 a.u. of rate
l=3: gamma_l = 1.2539e+12 s^-1
l=3: 1/gamma_l = 3.29691e+04 a.u. of time
l=3: gamma_l/Gamma = 0.64114, gamma_l/gamma_1 = 2.55143
l=3: fraction left after 1/gamma_1 = 0.07797
l=3: phase-shift rate/Born rate: attractive 1.0465, repulsive 0.9466
Z=0.01: largest Born error of sign-averaged rates = 3.4e-05 (relative)
grid of directions: 1152 points
backward-peaked w ~ (1-x)^4: gamma_1/Gamma = 1.6667, gamma_2/Gamma = 0.7143
beta=0.01: gamma_1/Gamma = 9.967e-01, gamma_2/gamma_1 = 1.0033, gamma_3/gamma_1 = 1.0033
beta=1: gamma_1/Gamma = 7.726e-01, gamma_2/gamma_1 = 1.2339, gamma_3/gamma_1 = 1.2825
beta=16: gamma_1/Gamma = 2.513e-01, gamma_2/gamma_1 = 1.8827, gamma_3/gamma_1 = 2.5514
beta=100: gamma_1/Gamma = 7.323e-02, gamma_2/gamma_1 = 2.2406, gamma_3/gamma_1 = 3.5307
beta=10000: gamma_1/Gamma = 1.642e-03, gamma_2/gamma_1 = 2.6353, gamma_3/gamma_1 = 4.7850
beta=1e+06: gamma_1/Gamma = 2.563e-05, gamma_2/gamma_1 = 2.7659, gamma_3/gamma_1 = 5.2197
```
